# Ising couplings for the c(4x2) to (2x1) transition on Si(001): verification in Python

```python
"""Dimer tilts on Si(001) as an anisotropic Ising model.

Result under test: with tilts s = +1 or -1 and energy
    E = V sum(s s' along a row) + H sum(s s' across rows),  V, H > 0,
the c(4x2) order is lost at sinh(2V/kT) sinh(2H/kT) = 1.
V, H : in-row and inter-row couplings (meV), each bond counted once
D    : optional coupling on both diagonals between neighbouring rows (meV)
K    : a coupling divided by kT
Strips are infinite along the rows and periodic across an even number of rows.
Their transfer matrices are built from E and do not use the criterion.
"""
import itertools
import numpy as np
from scipy import constants
from scipy.optimize import brentq

k_mev = constants.k / constants.e * 1e3      # meV/K


def log_coth(x):
    return -np.log(np.tanh(x))


def onsager_h(v, temperature):
    kt = k_mev * temperature
    return 0.5 * kt * np.arcsinh(1 / np.sinh(2 * v / kt))


def onsager_tc(v, h):
    def criterion(t):
        kt = k_mev * t
        return np.log(np.sinh(2 * v / kt)) + np.log(np.sinh(2 * h / kt))
    return brentq(criterion, 20, 2000)


def strip_logs(kv, kh, kd=0.0, width=8, seam=1):
    """Logs of the two largest eigenvalue magnitudes; seam=-1 forces a wall."""
    s = np.array(list(itertools.product([-1.0, 1.0], repeat=width)))
    neighbour = np.roll(s, -1, axis=1)
    neighbour[:, -1] *= seam
    inside = kh * np.sum(s * neighbour, axis=1)
    between = kv * s @ s.T + kd * (s @ neighbour.T + neighbour @ s.T)
    matrix = np.exp(-between - 0.5 * (inside[:, None] + inside[None, :]))
    magnitudes = np.sort(np.abs(np.linalg.eigvalsh(matrix)))[::-1]
    return np.log(magnitudes[:2])


def strip_tc(v, h, d=0.0):
    """Crossing of width/correlation-length for strips of 6 and 8 rows."""
    def difference(t):
        kt = k_mev * t
        scaled = []
        for width in (6, 8):
            logs = strip_logs(v / kt, h / kt, d / kt, width)
            scaled.append(width * (logs[0] - logs[1]))
        return scaled[1] - scaled[0]
    return brentq(difference, 150, 300, xtol=1e-3)


def cell_energy(s, v, h, d=0.0):
    """Total energy of periodic cells; last two axes are row and dimer."""
    across = np.roll(s, -1, axis=-2)
    bonds = v * s * np.roll(s, -1, axis=-1) + h * s * across
    bonds = bonds + d * s * (np.roll(across, -1, axis=-1)
                             + np.roll(across, 1, axis=-1))
    return bonds.sum(axis=(-2, -1))


def row_alternation(v, h, temperature, width=8):
    """Minus the mean product of neighbouring tilts in a row."""
    kv, kh = v / (k_mev * temperature), h / (k_mev * temperature)
    step = 1e-4
    plus = strip_logs(kv + step, kh, width=width)[0]
    minus = strip_logs(kv - step, kh, width=width)[0]
    return (plus - minus) / (2 * step * width)


# Inputs: round values in the rough regime of Si(001)
target = 200.0          # K
V = 30.0                # meV
D = 1.0                 # meV, used only to size the diagonal coupling
row_spacing = 0.768     # nm
dimer_spacing = 0.384   # nm
terrace = 10.0          # nm
barrier = 150.0         # meV
attempt = 3e12          # Hz
warm = 300.0            # K
kt = k_mev * target
H = onsager_h(V, target)

# Ground state and pattern energies by complete enumeration
all_cells = np.array(list(itertools.product([-1.0, 1.0], repeat=16)))
all_cells = all_cells.reshape(-1, 4, 4)
i, j = np.indices((4, 4))
checker = (-1.0) ** (i + j)
p22 = (-1.0) ** j
p21 = np.ones((4, 4))
for h_test, d_test in ((H, 0.0), (H + 2 * D, D)):
    energies = cell_energy(all_cells, V, h_test, d_test)
    lowest = all_cells[energies < energies.min() + 1e-8]
    assert len(lowest) == 2
    assert all(abs(np.sum(cell * checker)) == 16 for cell in lowest)
    split = (cell_energy(p22, V, h_test, d_test)
             - cell_energy(checker, V, h_test, d_test)) / 16
    assert abs(split - (2 * h_test - 4 * d_test)) < 1e-10
e_checker = cell_energy(checker, V, H)
split_p22 = (cell_energy(p22, V, H) - e_checker) / 16
split_p21 = (cell_energy(p21, V, H) - e_checker) / 16
assert abs(split_p21 - 2 * (V + H)) < 1e-10
flipped = checker.copy()
flipped[1, 1] *= -1
flip_cost = cell_energy(flipped, V, H) - e_checker
assert abs(flip_cost - 4 * (V + H)) < 1e-10

# Critical temperature from strips; finite widths leave an error below 0.5%
table = []
for v_test in (10.0, 20.0, 30.0, 40.0, 50.0):
    h_test = onsager_h(v_test, target)
    t_strip = strip_tc(v_test, h_test)
    assert abs(t_strip / target - 1) < 5e-3
    table.append((v_test, h_test, t_strip))

# Duality of the free energy, away from the transition
kv_warm, kh_warm = V / (k_mev * warm), H / (k_mev * warm)
direct = strip_logs(kv_warm, kh_warm)[0] / 8
dual = strip_logs(0.5 * log_coth(kh_warm), 0.5 * log_coth(kv_warm))[0] / 8
prefactor = 0.5 * np.log(np.sinh(2 * kv_warm) * np.sinh(2 * kh_warm))
assert abs(direct - dual - prefactor) < 1e-4

# Wall free energy: forced wall minus no wall, in both orientations
cold = 140.0
wall_cases = ((V / (k_mev * cold), H / (k_mev * cold)),
              (V / kt, 12.0 / kt), (12.0 / kt, V / kt))
for along, crossed in wall_cases:
    measured = (strip_logs(along, crossed)[0]
                - strip_logs(along, crossed, seam=-1)[0])
    assert abs(measured / (2 * crossed - log_coth(along)) - 1) < 2e-3
wall_cold = k_mev * cold * (2 * H / (k_mev * cold)
                            - log_coth(V / (k_mev * cold)))

# Strong-row limit and sensitivity
h_limit = kt * np.exp(-2 * V / kt)
assert abs(h_limit / H - 1) < 0.01
slope = (np.log(onsager_tc(V, H * 1.001))
         - np.log(onsager_tc(V, H * 0.999))) / np.log(1.001 / 0.999)
slope_limit = 1 / (1 + 2 * V / kt)
assert abs(slope / slope_limit - 1) < 0.02

# Order that survives inside the rows
alternation = row_alternation(V, H, target)
alternation_warm = row_alternation(V, H, warm)
assert abs(alternation - row_alternation(V, H, target, 6)) < 5e-3
assert alternation > np.tanh(V / kt)
assert alternation_warm > np.tanh(kv_warm)
logs = strip_logs(kv_warm, kh_warm)
length_warm = 1 / (logs[0] - logs[1])
length_formula = 1 / (log_coth(kv_warm) - 2 * kh_warm)
assert abs(length_warm / length_formula - 1) < 2e-3

# Diagonal coupling: same phase splitting, different bare H
tc_diagonal = strip_tc(V, H + 2 * D, D)
tc_ignored = onsager_tc(V, H + 2 * D)
assert abs(tc_diagonal / target - 1) < 0.08
assert tc_ignored - tc_diagonal > 40

# Finite terrace, rows parallel to its edges: where a wall across all the
# rows costs kT. This is a first scale for the rounding, not its full extent.
rows = terrace / row_spacing


def terrace_balance(t):
    thermal = k_mev * t
    return rows * (2 * V / thermal - log_coth(H / thermal)) - 1


t_terrace = brentq(terrace_balance, 100, target)

# Time scales of flips
residence = np.exp(barrier / kt) / attempt
t_freeze = barrier / (k_mev * np.log(attempt * 1.0))
t_tunnel = constants.hbar * attempt / constants.k
assert barrier > flip_cost

print(f"Target transition temperature: {target:.0f} K")
print(f"Thermal energy kT there: {kt:.3f} meV")
print(f"Chosen in-row coupling V: {V:.1f} meV")
print(f"2V/kT: {2 * V / kt:.3f} (no unit)")
print(f"sinh(2V/kT): {np.sinh(2 * V / kt):.3f} (no unit)")
print(f"Inter-row coupling H from criterion: {H:.4f} meV")
print(f"H in strong-row limit: {h_limit:.4f} meV")
print(f"Equal couplings V=H for target: {kt*np.arcsinh(1)/2:.3f} meV")
for v_test, h_test, t_strip in table:
    print(f"V = {v_test:.0f} meV: H = {h_test:.4f} meV, "
          f"strip Tc = {t_strip:.2f} K")
print(f"p(2x2) minus c(4x2): {split_p22:.3f} meV per dimer")
print(f"p(2x1) minus c(4x2): {split_p21:.2f} meV per dimer")
print(f"Cost of one flipped dimer: {flip_cost:.1f} meV")
print(f"Tc with H halved: {onsager_tc(V, H / 2):.1f} K")
print(f"Tc with H doubled: {onsager_tc(V, 2 * H):.1f} K")
print(f"d ln Tc / d ln H, numerical: {slope:.4f} (no unit)")
print(f"d ln Tc / d ln H, strong-row limit: {slope_limit:.4f} (no unit)")
print(f"Simple mean-field Tc: {2 * (V + H) / k_mev:.0f} K")
print(f"Wall free energy along row at {cold:.0f} K: "
      f"{wall_cold:.3f} meV per dimer")
print(f"In-row alternation at Tc, 8-row strip: {alternation:.3f} (no unit)")
print(f"Same, isolated row: {np.tanh(V / kt):.3f} (no unit)")
print(f"Alternating in-row pairs at Tc: {50*(1+alternation):.1f} %")
print(f"In-row alternation at {warm:.0f} K, strip: "
      f"{alternation_warm:.3f} (no unit)")
print(f"Same, isolated row: {np.tanh(kv_warm):.3f} (no unit)")
print(f"In-row correlation length at {warm:.0f} K: "
      f"{length_warm:.2f} dimers")
print(f"Same length: {length_warm * dimer_spacing:.2f} nm")
print(f"Diagonal test: D = {D:.1f} meV, bare H = {H + 2 * D:.3f} meV")
print(f"Strip Tc with diagonal coupling: {tc_diagonal:.1f} K")
print(f"Onsager Tc from bare H with D left out: {tc_ignored:.1f} K")
print(f"Terrace width: {terrace:.0f} nm = {rows:.1f} rows")
print(f"Depth below Tc where a wall across these rows costs kT: {target - t_terrace:.1f} K")
print(f"Entropy per dimer that cancels 2H at Tc: {2 * H / kt:.4f} k_B")
print(f"Flip barrier: {barrier:.0f} meV; attempt rate: {attempt:.1e} Hz")
print(f"Residence time at Tc: {residence * 1e9:.2f} ns")
print(f"Temperature for one flip per second: {t_freeze:.1f} K")
print(f"Tunnelling crossover temperature: {t_tunnel:.1f} K")
print("verified")
```

Printed output:

```
Target transition temperature: 200 K
Thermal energy kT there: 17.235 meV
Chosen in-row coupling V: 30.0 meV
2V/kT: 3.481 (no unit)
sinh(2V/kT): 16.236 (no unit)
Inter-row coupling H from criterion: 0.5304 meV
H in strong-row limit: 0.5302 meV
Equal couplings V=H for target: 7.595 meV
V = 10 meV: H = 5.5883 meV, strip Tc = 200.29 K
V = 20 meV: H = 1.6977 meV, strip Tc = 200.12 K
V = 30 meV: H = 0.5304 meV, strip Tc = 200.09 K
V = 40 meV: H = 0.1662 meV, strip Tc = 200.07 K
V = 50 meV: H = 0.0521 meV, strip Tc = 200.06 K
p(2x2) minus c(4x2): 1.061 meV per dimer
p(2x1) minus c(4x2): 61.06 meV per dimer
Cost of one flipped dimer: 122.1 meV
Tc with H halved: 172.8 K
Tc with H doubled: 235.8 K
d ln Tc / d ln H, numerical: 0.2230 (no unit)
d ln Tc / d ln H, strong-row limit: 0.2231 (no unit)
Simple mean-field Tc: 709 K
Wall free energy along row at 140 K: 0.894 meV per dimer
In-row alternation at Tc, 8-row strip: 0.962 (no unit)
Same, isolated row: 0.940 (no unit)
Alternating in-row pairs at Tc: 98.1 %
In-row alternation at 300 K, strip: 0.823 (no unit)
Same, isolated row: 0.821 (no unit)
In-row correlation length at 300 K: 6.41 dimers
Same length: 2.46 nm
Diagonal test: D = 1.0 meV, bare H = 2.530 meV
Strip Tc with diagonal coupling: 199.7 K
Onsager Tc from bare H with D left out: 299.4 K
Terrace width: 10 nm = 13.0 rows
Depth below Tc where a wall across these rows costs kT: 3.4 K
Entropy per dimer that cancels 2H at Tc: 0.0616 k_B
Flip barrier: 150 meV; attempt rate: 3.0e+12 Hz
Residence time at Tc: 2.01 ns
Temperature for one flip per second: 60.6 K
Tunnelling crossover temperature: 22.9 K
verified
```
